# Trap energy from a thermally stimulated current peak at 400 K: verification in Python

```python
"""
Result under test: a first-order thermally stimulated peak at temperature Tm,
heating rate beta and constant attempt rate nu has activation energy
    E = k Tm W(nu Tm / beta),   W = positive Lambert function.
The trap empties as dn/dt = -nu exp(-E/kT) n; the signal is -dn/dt.
x = E/(k Tm). Energies are in eV, temperatures in K, unless a name says SI.
The example is trapped holes in a thermal SiO2 film; material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

K_B = const.k / const.e
T_PEAK, BETA, NU = 400.0, 1.0, 1e13


def energy_from_peak(t_peak, nu=NU, beta=BETA):
    return K_B * t_peak * lambertw(nu * t_peak / beta).real


def signal(energy, nu=NU, beta=BETA, order=1, power=0, start=250.0, log_gain=None):
    """Emission curve from the decay law, by cumulative quadrature."""
    temp = np.linspace(start, 560.0, 12401)
    rate = nu * (temp / T_PEAK) ** power * np.exp(-energy / (K_B * temp))
    if log_gain is not None:
        rate = rate * np.exp(log_gain(temp))
    integral = cumulative_trapezoid(rate, temp, initial=0) / beta
    if order == 1:
        return temp, rate * np.exp(-integral)
    return temp, rate / (1 + integral) ** 2


def peak(curve):
    temp, height = curve
    i = int(np.argmax(height))
    assert 0 < i < len(temp) - 1
    a, b, c = np.log(height[i - 1:i + 2])
    return temp[i] + 0.5 * (temp[1] - temp[0]) * (a - c) / (a - 2 * b + c)


def width(curve):
    temp, height = curve
    s = height / height.max()
    i = int(np.argmax(s))
    left = np.interp(0.5, s[:i + 1], temp[:i + 1])
    right = np.interp(0.5, s[i:][::-1], temp[i:][::-1])
    return right - left


def fitted_energy(target=T_PEAK, **options):
    """Energy whose simulated curve peaks at the target temperature."""
    return brentq(lambda en: peak(signal(en, **options)) - target, 0.8, 1.5)


# Main result and the hand iteration
E = energy_from_peak(T_PEAK)
kT = K_B * T_PEAK
x = E / kT
log_a = np.log(NU * T_PEAK / BETA)
iterates = [log_a]
for _ in range(4):
    iterates.append(log_a - np.log(iterates[-1]))
E_sim = fitted_energy()
assert abs(E_sim - E) < 1e-5
assert abs(iterates[-1] - x) < 1e-4
curve = signal(E)
assert abs(peak(signal(E, start=385.0)) - T_PEAK) < 1e-3
visible = curve[1][curve[1] > 1e-12 * curve[1].max()]
assert np.count_nonzero(np.diff(np.sign(np.diff(visible)))) == 1

# Sensitivities, checked by differences of simulated inversions
slope_nu = kT * x / (x + 1)
slope_t = K_B * x * (x + 2) / (x + 1)
d = 0.05
diff_nu = (fitted_energy(nu=NU * np.exp(d)) - fitted_energy(nu=NU * np.exp(-d))) / (2 * d)
diff_beta = (fitted_energy(beta=np.exp(d)) - fitted_energy(beta=np.exp(-d))) / (2 * d)
diff_t = (fitted_energy(401.0) - fitted_energy(399.0)) / 2
assert abs(diff_nu / slope_nu - 1) < 1e-3
assert abs(diff_beta / slope_nu + 1) < 1e-3
assert abs(diff_t / slope_t - 1) < 1e-3

# Occupation at the peak and peak width
ode = solve_ivp(lambda t, n: -NU * np.exp(-E / (K_B * t)) * n / BETA,
                (250.0, T_PEAK), [1.0], rtol=1e-9, atol=1e-12)
left_at_peak = ode.y[0, -1]
left_series = np.exp(-(1 - 2 / x + 6 / x**2))
assert abs(left_at_peak - left_series) < 1e-3  # next series term is 24/x^3


def half_height(y):
    return 1 + y - np.exp(y) + np.log(2)


width_factor = brentq(half_height, 0, 3) - brentq(half_height, -5, 0)
width_lead = width_factor * T_PEAK / x
width_sim = width(curve)
E_high = energy_from_peak(T_PEAK, nu=1e28)
width_high = width(signal(E_high, nu=1e28))
err_low = abs(width_lead / width_sim - 1)
err_high = abs(width_factor * K_B * T_PEAK**2 / E_high / width_high - 1)
assert err_low < 2 / x and err_high < 0.65 * err_low  # error falls as 1/x

# Two heating rates, and a 1 K misreading of the slower peak
BETA_SLOW = 0.1
t_fast, t_slow = peak(curve), peak(signal(E, beta=BETA_SLOW))


def two_rate_energy(t1, t2):
    return K_B * np.log(BETA * t2**2 / (BETA_SLOW * t1**2)) / (1 / t2 - 1 / t1)


E_two = two_rate_energy(t_fast, t_slow)
assert abs(E_two - E) < 1e-4
E_misread = two_rate_energy(t_fast, t_slow - 1)
x_misread = E_misread / kT
nu_misread = BETA * x_misread / T_PEAK * np.exp(x_misread)

# Other kinetics
E_square = kT * (lambertw(np.exp(2) * NU * T_PEAK / BETA).real - 2)
assert abs(fitted_energy(power=2) - E_square) < 1e-5
E_second = fitted_energy(order=2)
width_second = width(signal(E_second, order=2))

# SiO2 example: rough typical inputs
THICK_NM, FIELD_MV, HOLES = 50.0, 0.5, 2e11
MASS, MOBILITY, CAPTURE = 0.5, 1e-5, 1e-14
EPS_OPT, EPS_STATIC, SPREAD = 2.1, 3.9, 0.05
field_si = FIELD_MV * 1e8
mass_si = MASS * const.m_e

# Gaussian spread of trap energies
z_values = np.linspace(-5, 5, 201)
total = sum(np.exp(-z * z / 2) * signal(E + SPREAD * z)[1] for z in z_values)
spread_curve = (curve[0], total)
t_spread, width_spread = peak(spread_curve), width(spread_curve)
E_spread = energy_from_peak(t_spread)

# Thermally assisted tunnelling through the triangular barrier


def action_factor(temp):
    return (4 * np.sqrt(2 * mass_si) * (const.k * temp) ** 1.5
            / (3 * const.hbar * const.e * field_si))


def action_numeric(depth_ev):
    depth = depth_ev * const.e
    length = depth / (const.e * field_si)
    return quad(lambda s: 2 * length / const.hbar * np.sqrt(
        2 * mass_si * max(depth - const.e * field_si * length * s, 0.0)), 0, 1)[0]


u = np.linspace(0, 32, 6401)


def enhancement(temp):
    return 1 + trapezoid(np.exp(u - action_factor(temp) * u**1.5), u)


gain_peak = enhancement(T_PEAK)
gain_check = 1 + quad(lambda v: np.exp(v - action_numeric(v * kT)), 0, x, limit=100)[0]
assert abs(gain_peak / gain_check - 1) < 1e-3
t_nodes = np.linspace(250, 560, 63)
log_gain = CubicSpline(t_nodes, [np.log(enhancement(t)) for t in t_nodes])
E_tunnel = fitted_energy(log_gain=log_gain)

# Coulomb lowering along the field, for a centre left charged by the emitted hole.
# The optical permittivity assumes a fast band hole; the low mobility assumed
# above implies the static value, which gives a smaller lowering.
lowering = np.sqrt(const.e * field_si / (np.pi * const.epsilon_0 * EPS_OPT))
coulomb_v_nm = const.e / (4 * np.pi * const.epsilon_0 * EPS_OPT) * 1e9
saddle = minimize_scalar(lambda r: coulomb_v_nm / r + field_si * 1e-9 * r,
                         bounds=(0.1, 50), method="bounded")
assert abs(saddle.fun - lowering) < 1e-6

# Holes lost to an interface by tunnelling during the ramp from 300 K
ramp_time = (T_PEAK - 300) / BETA
kappa_nm = np.sqrt(2 * mass_si * E * const.e) / const.hbar * 1e-9
emptied = (np.log(NU * ramp_time) + np.euler_gamma) / (2 * kappa_nm)
emptied_num = quad(lambda r: 1 - np.exp(-NU * ramp_time * np.exp(-2 * kappa_nm * r)),
                   0, THICK_NM / 2, points=[emptied], limit=200)[0]
assert abs(emptied - emptied_num) < 1e-4

# Remaining sizes
transit = THICK_NM * 1e-7 / (MOBILITY * FIELD_MV * 1e6)
charge_field = const.e * HOLES * 1e4 / (const.epsilon_0 * EPS_STATIC) * 1e-8
retrap = CAPTURE * HOLES
wait_loss = -np.expm1(-NU * np.exp(-E / (K_B * 300)) * 3600)
rate_peak = NU * np.exp(-x)
assert transit * rate_peak < 1e-3

print(f"Peak temperature: {T_PEAK:.0f} K; heating rate: {BETA:.1f} K/s")
print(f"Attempt rate: {NU:.1e} 1/s")
print(f"Thermal energy kTm: {kT:.5f} eV")
print(f"nu Tm/beta: {NU*T_PEAK/BETA:.2e}; its logarithm: {log_a:.4f}")
print("Hand iterates of x:", ", ".join(f"{v:.4f}" for v in iterates))
print(f"x from Lambert function: {x:.4f}")
print(f"Activation energy from formula: {E:.4f} eV = {E*const.e:.3e} J")
print(f"Activation energy from simulated curve: {E_sim:.4f} eV")
print(f"Emission rate at peak: {rate_peak:.4f} 1/s")
print(f"Energy if nu = 1e12 1/s: {energy_from_peak(T_PEAK, 1e12):.4f} eV")
print(f"Energy if nu = 1e14 1/s: {energy_from_peak(T_PEAK, 1e14):.4f} eV")
print(f"dE/d ln(nu): {slope_nu:.5f} eV; per decade: {slope_nu*np.log(10):.4f} eV")
print(f"dE/dTm: {slope_t*1e3:.3f} meV/K; for 5 K lag: {5*slope_t*1e3:.1f} meV")
print(f"Fraction still trapped at peak: {left_at_peak:.4f}; series: {left_series:.4f}")
print(f"Width factor: {width_factor:.4f}")
print(f"Full width at half height, leading formula: {width_lead:.2f} K")
print(f"Full width at half height, simulated: {width_sim:.2f} K")
print(f"Peak at {BETA_SLOW:.1f} K/s: {t_slow:.2f} K")
print(f"Energy from two heating rates: {E_two:.4f} eV")
print(f"Same with slow peak read 1 K low: {E_misread:.4f} eV, nu {nu_misread:.2e} 1/s")
print(f"Energy if nu varies as T squared: {E_square:.4f} eV")
print(f"Energy for second-order decay: {E_second:.4f} eV; width {width_second:.2f} K")
print(f"Oxide thickness: {THICK_NM:.0f} nm; field: {FIELD_MV:.1f} MV/cm")
print(f"Trapped holes: {HOLES:.1e} 1/cm2; hole mass: {MASS:.1f} electron masses")
print(f"Hole mobility: {MOBILITY:.1e} cm2/Vs; transit time: {transit:.1e} s")
print(f"Capture cross-section: {CAPTURE:.1e} cm2; retrapping bound if all traps start filled: {retrap:.1e}")
print(f"Upper limit on size of energy shift from that retrapping: {slope_nu*retrap*1e3:.3f} meV")
print(f"Static permittivity: {EPS_STATIC:.1f}; optical permittivity: {EPS_OPT:.1f}")
print(f"Field change across oxide from trapped holes: {charge_field:.3f} MV/cm")
print(f"Gaussian energy spread (standard deviation): {SPREAD:.3f} eV")
print(f"Peak with spread: {t_spread:.2f} K; width: {width_spread:.2f} K")
print(f"Apparent energy with spread: {E_spread:.4f} eV")
print(f"Ramp time from 300 K to peak: {ramp_time:.0f} s")
print(f"Tunnelling decay constant kappa: {kappa_nm:.3f} 1/nm")
print(f"Depth emptied by tunnelling at each interface in the ramp time alone: {emptied:.2f} nm")
print(f"Oxide fraction emptied at two interfaces in the ramp time alone: {200*emptied/THICK_NM:.1f} %")
print(f"Thermal loss in 1 h at 300 K before ramp, single trap energy: {100*wait_loss:.2f} %")
print(f"Assisted-tunnelling rate enhancement at peak (one-dimensional, semiclassical): {gain_peak:.2f}")
print(f"Depth inferred with this one-dimensional enhancement: {E_tunnel:.4f} eV")
print(f"Depth increase from this one-dimensional enhancement: {E_tunnel-E:.4f} eV")
print(f"Coulomb barrier lowering, if present (along field, optical permittivity): {lowering:.4f} eV")
print(f"Zero-field depth for such a Coulomb centre (escape along field, optical permittivity): {E+lowering:.4f} eV")
print("finished without a failed check")
```

Running it gives:

```
Peak temperature: 400 K; heating rate: 1.0 K/s
Attempt rate: 1.0e+13 1/s
Thermal energy kTm: 0.03447 eV
nu Tm/beta: 4.00e+15; its logarithm: 35.9251
Hand iterates of x: 35.9251, 32.3436, 32.4487, 32.4454, 32.4455
x from Lambert function: 32.4455
Activation energy from formula: 1.1184 eV = 1.792e-19 J
Activation energy from simulated curve: 1.1184 eV
Emission rate at peak: 0.0811 1/s
Energy if nu = 1e12 1/s: 1.0415 eV
Energy if nu = 1e14 1/s: 1.1954 eV
dE/d ln(nu): 0.03344 eV; per decade: 0.0770 eV
dE/dTm: 2.880 meV/K; for 5 K lag: 14.4 meV
Fraction still trapped at peak: 0.3893; series: 0.3890
Width factor: 2.4464
Full width at half height, leading formula: 30.16 K
Full width at half height, simulated: 28.95 K
Peak at 0.1 K/s: 374.89 K
Energy from two heating rates: 1.1184 eV
Same with slow peak read 1 K low: 1.0700 eV, nu 2.35e+12 1/s
Energy if nu varies as T squared: 1.1164 eV
Energy for second-order decay: 1.1202 eV; width 40.98 K
Oxide thickness: 50 nm; field: 0.5 MV/cm
Trapped holes: 2.0e+11 1/cm2; hole mass: 0.5 electron masses
Hole mobility: 1.0e-05 cm2/Vs; transit time: 1.0e-06 s
Capture cross-section: 1.0e-14 cm2; retrapping bound if all traps start filled: 2.0e-03
Upper limit on size of energy shift from that retrapping: 0.067 meV
Static permittivity: 3.9; optical permittivity: 2.1
Field change across oxide from trapped holes: 0.093 MV/cm
Gaussian energy spread (standard deviation): 0.050 eV
Peak with spread: 395.88 K; width: 51.18 K
Apparent energy with spread: 1.1065 eV
Ramp time from 300 K to peak: 100 s
Tunnelling decay constant kappa: 3.831 1/nm
Depth emptied by tunnelling at each interface in the ramp time alone: 4.58 nm
Oxide fraction emptied at two interfaces in the ramp time alone: 18.3 %
Thermal loss in 1 h at 300 K before ramp, single trap energy: 0.58 %
Assisted-tunnelling rate enhancement at peak (one-dimensional, semiclassical): 5.73
Depth inferred with this one-dimensional enhancement: 1.1793 eV
Depth increase from this one-dimensional enhancement: 0.0609 eV
Coulomb barrier lowering, if present (along field, optical permittivity): 0.3703 eV
Zero-field depth for such a Coulomb centre (escape along field, optical permittivity): 1.4887 eV
finished without a failed check
```
